**Voronkov's critical ratio: formula against numerical defect transport**

With fast recombination and constant diffusivities, the surviving excess of vacancies over interstitials changes sign at \(V/G=\xi_t=\alpha(D_iC_i-D_vC_v)/(C_v-C_i)\), with \(\alpha=E/(kT_m^2)\). Here \(V\) is the pulling speed, \(G\) the interface temperature gradient, \(E\) the mean formation energy, \(T_m\) the melting temperature, and \(C\) and \(D\) are the equilibrium concentrations at melting and the diffusivities of vacancies (\(v\)) and interstitials (\(i\)). The program asserts that this formula agrees with an integration of the conserved flux and with a two-species finite-difference model that has finite recombination. It also asserts the flux balance at the interface, the sign of the survivor at several speeds, the slope at the transition, the memory rate, and the equality of survivors at two gradients with the same \(V/G\). For rough parameters in the regime of Czochralski silicon, the output gives a critical ratio of 0.131 mm²/(K min) and a critical speed of 0.39 mm/min at 3 K/mm. The assumed stress, oxygen binding and thermal drift each shift the ratio by about 5 to 8 %.

## Verification by program

```python
"""
Critical ratio of pulling speed V to interface temperature gradient G.
Claim: with fast recombination, the surviving excess (vacancies minus
interstitials) has the sign of V/G - xi_t, where
    xi_t = alpha (D_I C_I - D_V C_V) / (C_V - C_I),  alpha = E/(k Tm^2).
C_I, C_V: equilibrium concentrations at the melting point Tm (1e14 cm^-3)
D_I, D_V: diffusivities (cm^2/s);  E: mean formation energy (eV)
depth:    G times distance from the interface (K)
ratio:    V/G in cm^2/(K s)
Parameters are rough, in the regime of Czochralski silicon.
"""
import math
import numpy as np
from scipy import constants, sparse
from scipy.integrate import odeint
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve

K_B = constants.k / constants.e
T_MELT, E_FORM = 1685.0, 4.0
D_I, D_V = 5e-4, 4e-5
C_I, C_V = 6.0, 8.0
GRADIENT = 30.0                 # K/cm
DEEP = 600.0                    # K, end of the computed region
TO_MM_MIN = 100 * 60            # cm^2/s to mm^2/min
KT = K_B * T_MELT
ALPHA = E_FORM / (K_B * T_MELT**2)


def formula(c_i=C_I, c_v=C_V, d_i=D_I, d_v=D_V):
    return ALPHA * (d_i * c_i - d_v * c_v) / (c_v - c_i)


XI = formula()


def inverse_profile(depth):
    """1/T linear in depth; returns T and dT/d(depth)."""
    T = 1 / (1 / T_MELT + depth / T_MELT**2)
    return T, -(T / T_MELT)**2


def straight_profile(depth):
    return T_MELT - depth, -1.0


def constant_diffusion(depth, T):
    return D_I, D_V


def excess_path(depths, ratio, survivor, product=C_I * C_V,
                profile=inverse_profile, diffusion=constant_diffusion,
                drift_heat=0.0, bound=lambda T: 0.0):
    """Excess c_v - c_i from conservation of the difference flux and mass
    action, integrated from the deep crystal towards the interface."""
    def slope(depth, y):
        T, dT = profile(depth)
        P = product * math.exp(-2 * E_FORM / K_B * (1 / T - 1 / T_MELT))
        dP = P * 2 * E_FORM / (K_B * T * T) * dT
        d_i, d_v = diffusion(depth, T)
        root = math.sqrt(y[0]**2 + 4 * P)
        c_v, c_i = (root + y[0]) / 2, (root - y[0]) / 2
        drift = -drift_heat * dT / (K_B * T * T)
        flow = ratio * (y[0] + bound(T) * c_v - survivor)
        flow += drift * (d_v * c_v - d_i * c_i)
        flow += (d_i - d_v) * dP / root
        return [flow * root / (d_v * c_v + d_i * c_i)]
    return odeint(slope, [survivor], depths, tfirst=True, rtol=1e-9,
                  atol=1e-11, mxstep=50000)[:, 0]


def critical_ratio(c_i=C_I, c_v=C_V, **changes):
    """Ratio at which nothing survives, found numerically."""
    def mismatch(ratio):
        path = excess_path([DEEP, 0.0], ratio, 0.0, c_i * c_v, **changes)
        return path[-1] - (c_v - c_i)
    return brentq(mismatch, 0.3 * XI, 3 * XI, xtol=1e-15, rtol=1e-10)


def surviving_excess(ratio, c_i=C_I, c_v=C_V):
    def mismatch(survivor):
        path = excess_path([DEEP, 0.0], ratio, survivor, c_i * c_v)
        return path[-1] - (c_v - c_i)
    return brentq(mismatch, -2 * c_i, 2.5)


# Recombination constant: capture radius 0.5 nm, barrier 1 eV (rough)
CAPTURE_NM, BARRIER = 0.5, 1.0
RECOMB = (4 * math.pi * CAPTURE_NM * 1e-7 * (D_I + D_V)
          * math.exp(-BARRIER / KT))      # cm^3/s


def full_model(ratio, gradient=GRADIENT, step=0.5):
    """Two diffusion-convection equations with finite recombination,
    solved by Newton iteration on a grid. Returns c_v, c_i, step."""
    n = int(round(DEEP / step)) + 1
    depth = np.linspace(0, DEEP, n)
    P = C_I * C_V * np.exp(-2 * ALPHA * depth)
    start = excess_path(depth[::-1], ratio, surviving_excess(ratio))[::-1]
    major = (np.abs(start) + np.sqrt(start**2 + 4 * P)) / 2
    v = np.where(start > 0, major, P / major)
    i = P / v
    first = sparse.diags([-1.0, 1.0], [-1, 1], shape=(n, n)) / (2 * step)
    second = sparse.diags([1.0, -2.0, 1.0], [-1, 0, 1],
                          shape=(n, n)) / step**2
    mask = np.ones(n)
    mask[0] = mask[-1] = 0
    inner = sparse.diags(mask)
    move_v = inner @ (D_V * second - ratio * first)
    move_i = inner @ (D_I * second - ratio * first)
    last = sparse.csr_matrix(([1.0, -1.0], ([n-1, n-1], [n-1, n-2])),
                             shape=(n, n))
    corner = sparse.csr_matrix(([1.0], ([0], [0])), shape=(n, n))
    A, B = move_v + last + corner, move_i + last
    M = move_v / (RECOMB * 1e14 / gradient**2)
    for _ in range(40):
        balance = A @ v - B @ i
        balance[0] = v[0] - C_V
        reaction = v * i - P - M @ v
        reaction[0] = i[0] - C_I
        left, right = i.copy(), v.copy()
        left[0], right[0] = 0.0, 1.0
        jac = sparse.bmat([[A, -B], [sparse.diags(left) - M,
                                     sparse.diags(right)]], format="csc")
        change = spsolve(jac, -np.concatenate([balance, reaction]))
        v, i = v + change[:n], i + change[n:]
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise AssertionError("Newton iteration did not converge")
    assert v.min() > 0 and i.min() > 0
    return v, i, step


# Critical ratio: formula against the integrated flux equation
xi_solved = critical_ratio()
assert abs(xi_solved / XI - 1) < 1e-5

# Critical ratio from the full model, zero crossing between two speeds
ends = []
for factor in (0.98, 1.02):
    v, i, h = full_model(factor * XI)
    ends.append(v[-1] - i[-1])
assert ends[0] < 0 < ends[1]
xi_full = XI * (0.98 - 0.04 * ends[0] / (ends[1] - ends[0]))
assert abs(xi_full / XI - 1) < 3e-3     # grid and interpolation error

# Flux balance at the interface, gradients taken from the full model
v, i, h = full_model(XI)
grad_v = (-3 * v[0] + 4 * v[1] - v[2]) / (2 * h)
grad_i = (-3 * i[0] + 4 * i[1] - i[2]) / (2 * h)
convected = XI * GRADIENT * (C_V - C_I) * 1e14
diffused = GRADIENT * (D_V * grad_v - D_I * grad_i) * 1e14
net_interstitial = -GRADIENT * (D_I * grad_i - D_V * grad_v) * 1e14
assert abs(net_interstitial / convected - 1) < 1e-2
assert abs(grad_v / (-ALPHA * C_V) - 1) < 1e-2
assert abs(grad_i / (-ALPHA * C_I) - 1) < 1e-2

# Same V/G at two gradients gives the same survivor
v, i, h = full_model(1.1 * XI)
survivor_full = v[-1] - i[-1]
v, i, h = full_model(1.1 * XI, gradient=2 * GRADIENT)
survivor_double = v[-1] - i[-1]
assert abs(survivor_double / survivor_full - 1) < 1e-3
survivor_fast = surviving_excess(1.1 * XI)
assert abs(survivor_full / survivor_fast - 1) < 1e-2

# Sign over a range of speeds, and the case without a transition
for factor in (0.5, 0.8, 1.2, 2.0):
    assert surviving_excess(factor * XI) * (factor - 1) > 0
for factor in (0.5, 1.0, 5.0):
    assert surviving_excess(factor * XI, c_i=C_V, c_v=C_I) < 0

# Slope of the survivor at the critical ratio (per relative change)
slope_formula = (XI * (C_V + C_I) * (C_V - C_I)**2
                 / (2 * C_V * C_I * ALPHA * (D_I - D_V)))
slope_solved = (surviving_excess(1.01 * XI)
                - surviving_excess(0.99 * XI)) / 0.02
assert abs(slope_solved / slope_formula - 1) < 1e-2
slope_frozen = C_V - C_I
assert abs(slope_frozen / slope_solved - 1) > 0.05

# Memory: halve both diffusivities only beyond a chosen depth
LAMBDA = ALPHA + XI * (C_V + C_I) / (D_V * C_V + D_I * C_I)


def halved_beyond(limit):
    def diffusion(depth, T):
        f = 0.5 if depth > limit else 1.0
        return f * D_I, f * D_V
    return critical_ratio(diffusion=diffusion) / xi_solved - 1


shift_all, shift_40, shift_60 = (halved_beyond(x) for x in (-1, 40, 60))
lambda_solved = math.log(shift_40 / shift_60) / 20
assert abs(lambda_solved / LAMBDA - 1) < 0.03
assert abs(shift_all + 0.5) < 1e-4

# Effects left out of the model, with rough sizes
MIG_I, MIG_V = 0.9, 0.4         # eV


def arrhenius(depth, T):
    x = (1 / T - 1 / T_MELT) / K_B
    return D_I * math.exp(-MIG_I * x), D_V * math.exp(-MIG_V * x)


xi_migration = critical_ratio(diffusion=arrhenius)
m_i, m_v = (e / (K_B * T_MELT**2) for e in (MIG_I, MIG_V))
xi_estimate = formula(d_i=D_I * LAMBDA / (LAMBDA + m_i),
                      d_v=D_V * LAMBDA / (LAMBDA + m_v))
assert abs(xi_migration / xi_estimate - 1) < 4e-3   # second-order terms

xi_straight = critical_ratio(profile=straight_profile)
DRIFT = 0.2                     # eV, assumed heat of transport
xi_drift = critical_ratio(drift_heat=DRIFT)
assert abs(xi_drift / XI - (1 + DRIFT / E_FORM)) < 1e-4

OXYGEN, SITES, BINDING = 1e18, 5e22, 1.0    # cm^-3, cm^-3, eV


def bound_ratio(T):
    """Immobile oxygen-bound vacancies per free vacancy."""
    return OXYGEN / SITES * math.exp(BINDING / (K_B * T))


xi_oxygen = critical_ratio(bound=bound_ratio)

PRESSURE_MPA, VOLUME_NM3 = 10.0, 0.02
stress_energy = PRESSURE_MPA * 1e6 * VOLUME_NM3 * 1e-27 / constants.e
boost = math.exp(stress_energy / KT)
xi_stress = critical_ratio(c_i=C_I / boost, c_v=C_V * boost)
assert abs(xi_stress / formula(C_I / boost, C_V * boost) - 1) < 1e-5

recomb_um = 1e4 * math.sqrt(D_I / (RECOMB * (C_I + C_V) * 1e14))
decay_mm = 10 / (ALPHA * GRADIENT)
speed = XI * GRADIENT           # cm/s
rim_mm = 10 * math.sqrt(D_I / (ALPHA * GRADIENT * speed))


def percent(x):
    return f"{100 * (x / xi_solved - 1):+.1f} %"


print("INPUTS (rough)")
print(f"melting temperature: {T_MELT:.0f} K")
print(f"mean formation energy: {E_FORM:.1f} eV")
print(f"interstitials at melting: {C_I:.1f} x 1e14 cm^-3")
print(f"vacancies at melting: {C_V:.1f} x 1e14 cm^-3")
print(f"interstitial diffusivity: {D_I:.1e} cm^2/s")
print(f"vacancy diffusivity: {D_V:.1e} cm^2/s")
print(f"interface gradient: {GRADIENT / 10:.1f} K/mm")
print("CRITICAL RATIO")
print(f"kT at melting: {KT:.4f} eV")
print(f"alpha: {ALPHA:.5f} 1/K")
print(f"formula: {XI * TO_MM_MIN:.4f} mm^2/(K min)")
print(f"formula, converted: {XI:.3e} cm^2/(K s)")
print(f"flux equation: {xi_solved * TO_MM_MIN:.4f} mm^2/(K min)")
print(f"full model: {xi_full * TO_MM_MIN:.4f} mm^2/(K min)")
print(f"critical speed: {speed * 600:.3f} mm/min")
print(f"convected vacancy excess: {convected:.3e} cm^-2 s^-1")
print(f"net interstitial diffusion: {net_interstitial:.3e} cm^-2 s^-1")
print("SURVIVING EXCESS, vacancies minus interstitials")
for pull in (0.35, 0.45):       # mm/min
    r = pull / 600 / GRADIENT
    print(f"V = {pull:.2f} mm/min: V/G = {r * TO_MM_MIN:.4f} mm^2/(K min)")
    print(f"  relative to critical: {r / XI:.3f}")
    print(f"  solved: {surviving_excess(r):+.3f} x 1e14 cm^-3")
    print(f"  linear law: {slope_formula * (r / XI - 1):+.3f} x 1e14 cm^-3")
print(f"slope, formula: {slope_formula:.3f} x 1e14 cm^-3")
print(f"slope, solved: {slope_solved:.3f} x 1e14 cm^-3")
print(f"slope, frozen gradients: {slope_frozen:.3f} x 1e14 cm^-3")
print(f"1.1 critical, full, G: {survivor_full:.4f} x 1e14 cm^-3")
print(f"1.1 critical, full, 2G: {survivor_double:.4f} x 1e14 cm^-3")
print("MEMORY")
print(f"lambda, formula: {LAMBDA:.4f} 1/K; solved: {lambda_solved:.4f} 1/K")
print(f"memory depth: {1 / LAMBDA:.1f} K = {10 / LAMBDA / GRADIENT:.1f} mm")
print(f"D halved everywhere: {100 * shift_all:+.1f} %")
print(f"D halved beyond 40 K: {100 * shift_40:+.2f} %")
print(f"D halved beyond 60 K: {100 * shift_60:+.3f} %")
print("NEGLECTED EFFECTS, change of critical ratio")
print(f"migration {MIG_I} eV (i), {MIG_V} eV (v): {percent(xi_migration)}")
print(f"  memory estimate: {percent(xi_estimate)}")
print(f"straight temperature profile: {percent(xi_straight)}")
print(f"thermal drift, {DRIFT} eV: {percent(xi_drift)}")
print(f"oxygen {OXYGEN:.0e} cm^-3, {BINDING} eV: {percent(xi_oxygen)}")
print(f"  bound per free vacancy at melting: {bound_ratio(T_MELT):.4f}")
print(f"pressure {PRESSURE_MPA:.0f} MPa, {VOLUME_NM3} nm^3: "
      f"{percent(xi_stress)}")
print(f"  energy shift: {1000 * stress_energy:.2f} meV")
print(f"recombination: radius {CAPTURE_NM} nm, barrier {BARRIER} eV")
print(f"  recombination length: {recomb_um:.1f} um")
print(f"defect decay length: {decay_mm:.1f} mm")
print(f"interstitial diffusion length over one decay length: {rim_mm:.1f} mm")
print("no test failed")
```

Running it gives:

```
INPUTS (rough)
melting temperature: 1685 K
mean formation energy: 4.0 eV
interstitials at melting: 6.0 x 1e14 cm^-3
vacancies at melting: 8.0 x 1e14 cm^-3
interstitial diffusivity: 5.0e-04 cm^2/s
vacancy diffusivity: 4.0e-05 cm^2/s
interface gradient: 3.0 K/mm
CRITICAL RATIO
kT at melting: 0.1452 eV
alpha: 0.01635 1/K
formula: 0.1314 mm^2/(K min)
formula, converted: 2.191e-05 cm^2/(K s)
flux equation: 0.1314 mm^2/(K min)
full model: 0.1315 mm^2/(K min)
critical speed: 0.394 mm/min
convected vacancy excess: 1.314e+11 cm^-2 s^-1
net interstitial diffusion: 1.314e+11 cm^-2 s^-1
SURVIVING EXCESS, vacancies minus interstitials
V = 0.35 mm/min: V/G = 0.1167 mm^2/(K min)
  relative to critical: 0.888
  solved: -0.211 x 1e14 cm^-3
  linear law: -0.191 x 1e14 cm^-3
V = 0.45 mm/min: V/G = 0.1500 mm^2/(K min)
  relative to critical: 1.141
  solved: +0.214 x 1e14 cm^-3
  linear law: +0.240 x 1e14 cm^-3
slope, formula: 1.699 x 1e14 cm^-3
slope, solved: 1.699 x 1e14 cm^-3
slope, frozen gradients: 2.000 x 1e14 cm^-3
1.1 critical, full, G: 0.1567 x 1e14 cm^-3
1.1 critical, full, 2G: 0.1567 x 1e14 cm^-3
MEMORY
lambda, formula: 0.1087 1/K; solved: 0.1097 1/K
memory depth: 9.2 K = 3.1 mm
D halved everywhere: -50.0 %
D halved beyond 40 K: -0.76 %
D halved beyond 60 K: -0.084 %
NEGLECTED EFFECTS, change of critical ratio
migration 0.9 eV (i), 0.4 eV (v): -3.5 %
  memory estimate: -3.5 %
straight temperature profile: +1.1 %
thermal drift, 0.2 eV: +5.0 %
oxygen 1e+18 cm^-3, 1.0 eV: -7.5 %
  bound per free vacancy at melting: 0.0196
pressure 10 MPa, 0.02 nm^3: -6.7 %
  energy shift: 1.25 meV
recombination: radius 0.5 nm, barrier 1.0 eV
  recombination length: 10.2 um
defect decay length: 20.4 mm
interstitial diffusion length over one decay length: 12.5 mm
no test failed
```
